# Blount's form of the position operator between Bloch states

An electron in an infinite one-dimensional crystal of period \(a\) has the Hamiltonian \(H=p^2/2m+V(x)\), with \(V(x+a)=V(x)\). Multiplication by \(x\) does not respect the period, and a Bloch state extends over the whole line, so an integral such as \(\int\psi^*x\,\psi\,dx\) does not converge. The problem is to find what the position operator does in the Bloch basis.

Let \(b=2\pi/a\), and write the Bloch states as

\[
\psi_{nk}(x)=\frac{1}{\sqrt{2\pi}}\,e^{ikx}u_{nk}(x),\qquad u_{nk}(x+a)=u_{nk}(x).
\]

The cell product is \(\langle f|g\rangle=\frac1a\int_{\rm cell}f^*g\,dx\), and at each \(k\) the \(u_{nk}\) form a complete set with \(\langle u_{nk}|u_{mk}\rangle=\delta_{nm}\). The bands used are isolated, so the phases can be chosen to make \(u_{nk}\) differentiable in \(k\). They are also chosen to make the gauge periodic, \(\psi_{n,k+b}=\psi_{nk}\), which means \(u_{n,k+b}=e^{-ibx}u_{nk}\). All \(k\) integrals run over one zone of length \(b\), and \(\delta(k-k')\) is understood as repeated with period \(b\).

## (a) Overlaps on the infinite line

**Let \(w_k(x)\) be cell-periodic in \(x\), smooth in \(k\), with \(w_{k+b}=e^{-ibx}w_k\). Find the overlap of \(\psi_{nk}\) with \((2\pi)^{-1/2}e^{ik'x}w_{k'}\).**

**Solution.** Replace \(x\) by \(R+x\), with \(R\) a lattice point and \(x\) in one cell. The periodic functions do not change, so

\[
\int\psi_{nk}^*\frac{e^{ik'x}w_{k'}}{\sqrt{2\pi}}dx=\frac1{2\pi}\sum_Re^{i(k'-k)R}\int_{\rm cell}e^{i(k'-k)x}u_{nk}^*w_{k'}\,dx .
\]

The lattice sum is a distribution. A smooth function \(F(q)\) of period \(b\) has the Fourier series \(F(q)=\sum_RF_Re^{-iqR}\), with \(F_R=\frac1b\int e^{iqR}F(q)\,dq\). Hence

\[
\sum_R\int e^{iqR}F(q)\,dq=b\sum_RF_R=b\,F(0),
\]

so \(\sum_Re^{iqR}=b\,\delta(q)\). The condition on \(w_{k+b}\) makes the cell integral periodic in \(k'\), as this rule requires. The delta function sets \(k'=k\) in the cell integral, and \(b/2\pi=1/a\) supplies the cell average:

\[
\int\psi_{nk}^*\frac{e^{ik'x}w_{k'}}{\sqrt{2\pi}}dx=\delta(k-k')\,\langle u_{nk}|w_k\rangle .
\]

For \(w=u_m\) this is the normalization \(\langle\psi_{nk}|\psi_{mk'}\rangle=\delta_{nm}\delta(k-k')\).

## (b) The matrix element

**Express \(x\psi_{mk'}\) through derivatives in \(k'\), and project it on \(\psi_{nk}\).**

**Solution.** Since \(\partial_{k'}e^{ik'x}=ix\,e^{ik'x}\), the product rule gives

\[
-i\partial_{k'}\!\left(e^{ik'x}u_{mk'}\right)=x\,e^{ik'x}u_{mk'}-i\,e^{ik'x}\partial_{k'}u_{mk'} .
\]

Solving for the term with \(x\) and dividing by \(\sqrt{2\pi}\),

\[
x\,\psi_{mk'}=-i\partial_{k'}\psi_{mk'}+\frac{e^{ik'x}}{\sqrt{2\pi}}\,i\partial_{k'}u_{mk'} .
\]

In the first term the derivative acts on \(k'\) and can be taken outside the overlap with \(\psi_{nk}\). The second term has the form treated in (a), with \(w=i\partial_ku_m\); differentiating \(u_{m,k+b}=e^{-ibx}u_{mk}\) confirms that this \(w\) meets the condition. Therefore

\[
\boxed{\langle\psi_{nk}|x|\psi_{mk'}\rangle=-i\,\delta_{nm}\,\partial_{k'}\delta(k-k')+\delta(k-k')\,A_{nm}(k)},
\]

\[
A_{nm}(k)=i\langle u_{nk}|\partial_ku_{mk}\rangle .
\]

This is Blount's form. Because \(\partial_{k'}\delta(k-k')=-\partial_k\delta(k-k')\), the first term may also be written \(+i\,\delta_{nm}\partial_k\delta(k-k')\). It is diagonal in band. The Berry-connection matrix \(A\) is diagonal in \(k\) but couples bands.

## (c) Action on a normalizable packet

**The states in (b) cannot be normalized, so the result has meaning under an integral. Find the action of \(x\) on \(\Psi=\sum_m\int f_m(k)\psi_{mk}\,dk\), with a finite number of bands and smooth periodic \(f_m\), without using delta functions.**

**Solution.** Insert the expression for \(x\psi_{mk}\):

\[
x\Psi=\sum_m\int f_m\left(-i\partial_k\psi_{mk}\right)dk+\sum_m\int f_m\frac{e^{ikx}}{\sqrt{2\pi}}\,i\partial_ku_{mk}\,dk .
\]

Integration by parts turns the first integral into \(\int(i\partial_kf_m)\psi_{mk}\,dk\) plus the boundary term \(-i[f_m\psi_{mk}]\). This term vanishes because \(f_m\psi_{mk}\) has equal values at the two ends of the zone. In the second integral, completeness at fixed \(k\) gives \(i\partial_ku_{mk}=\sum_nu_{nk}A_{nm}\). Collecting the coefficient of \(\psi_{nk}\),

\[
(xf)_n=i\,\partial_kf_n+\sum_mA_{nm}f_m .
\]

The kernel of (b) agrees: \(\int[-i\partial_{k'}\delta(k-k')]f(k')\,dk'=+i\,\partial_kf(k)\), the sign being reversed by the integration by parts.

If \(f_n\) has a jump, \(\partial_kf_n\) contains a delta function and \(x\Psi\) is not normalizable. At a band touching, \(u_{nk}\) labelled by energy may fail to be differentiable, and the touching bands must then be treated together.

In three dimensions the same steps hold for each component, with \(\partial_k\to\nabla_{\mathbf k}\). There is one new restriction. In a smooth periodic gauge \(\mathbf A_{nn}\) is periodic, so its line integral around the edge of a section spanned by two reciprocal-lattice vectors cancels between opposite sides. By Stokes' theorem the flux of \(\nabla_{\mathbf k}\times\mathbf A_{nn}\) through the section is then zero. A band with non-zero flux (a non-zero Chern number) has no such gauge and must be described in patches.

## (d) Properties of the connection matrix

**Show that \(A\) is Hermitian, and express its interband elements through the velocity. What happens when the gap is small?**

**Solution.** Differentiating \(\langle u_n|u_m\rangle=\delta_{nm}\) gives \(\langle\partial_ku_n|u_m\rangle=-\langle u_n|\partial_ku_m\rangle\). Then

\[
A_{mn}^*=\left(i\langle u_m|\partial_ku_n\rangle\right)^*=-i\langle\partial_ku_n|u_m\rangle=i\langle u_n|\partial_ku_m\rangle=A_{nm}.
\]

The periodic parts obey \(H_ku_m=E_mu_m\), with \(H_k=(p+\hbar k)^2/2m+V\). Differentiate in \(k\) and project on \(u_n\):

\[
\langle u_n|\partial_kH_k|u_m\rangle+E_n\langle u_n|\partial_ku_m\rangle=\delta_{nm}\,\partial_kE_m+E_m\langle u_n|\partial_ku_m\rangle .
\]

For \(n=m\) this gives \(\partial_kE_m=\langle u_m|\partial_kH_k|u_m\rangle\). For \(n\ne m\),

\[
A_{nm}=\frac{i\langle u_n|\partial_kH_k|u_m\rangle}{E_m-E_n},\qquad \partial_kH_k=\frac{\hbar(p+\hbar k)}{m}=\hbar v .
\]

For a weak potential at the zone edge \(k=\pi/a\), the two lowest states are, to leading order, equal mixtures of plane waves with wavenumbers \(\pm\pi/a\), with relative amplitudes \((1,\pm1)/\sqrt2\) for a suitable choice of phases. On the plane waves \(\partial_kH_k\) has the values \(\pm\hbar^2\pi/(ma)\), so between the mixtures its element has magnitude \(\hbar^2\pi/(ma)\). With gap \(\Delta\),

\[
|A_{12}|\simeq\frac{\pi\hbar^2}{ma\,\Delta}.
\]

This grows without limit as \(\Delta\to0\): the states change character within an ever smaller range of \(k\), and the assumption of isolated bands fails.

## (e) Change of gauge

**Let \(u_n\to e^{i\varphi_n(k)}u_n\), with \(e^{i\varphi_n}\) smooth and periodic. Which parts of the result are physical?**

**Solution.** The same \(\Psi\) requires \(f_n\to e^{-i\varphi_n}f_n\). From the definition of \(A\),

\[
A_{nn}\to A_{nn}-\varphi_n',\qquad A_{nm}\to e^{-i(\varphi_n-\varphi_m)}A_{nm}\quad(n\neq m).
\]

The derivative term becomes

\[
i\partial_k(e^{-i\varphi_n}f_n)=e^{-i\varphi_n}(i\partial_kf_n+\varphi_n'f_n).
\]

The added \(\varphi_n'\) cancels the one from \(A_{nn}\), and the interband term acquires the same factor \(e^{-i\varphi_n}\). So \((xf)_n\) transforms like \(f_n\), and \(x\Psi\) is unchanged. In the mean position

\[
\langle x\rangle=\sum_n\int f_n^*\,i\partial_kf_n\,dk+\sum_n\int|f_n|^2A_{nn}\,dk+\sum_{n\ne m}\int f_n^*A_{nm}f_m\,dk,
\]

the third part is gauge invariant. The first two are invariant in sum but not separately.

## (f) Wannier centres, motion and spread

**Apply the result to a Wannier function, to free evolution, and to \(\langle x^2\rangle\) of a packet in two bands.**

**Solution.** The Wannier function \(W_n=b^{-1/2}\int\psi_{nk}\,dk\) has the constant amplitude \(f_n=b^{-1/2}\), so its derivative term is zero and

\[
\langle W_n|x|W_n\rangle=\frac1b\int A_{nn}(k)\,dk .
\]

The copy of \(W_n\) shifted by \(R\) has amplitude \(b^{-1/2}e^{-ikR}\), which gives \(\langle W_{nR}|x|W_m\rangle=\frac1b\int e^{ikR}A_{nm}\,dk\). In the limit of deep, well-separated wells the gauge can be chosen so that each \(W_n\) is a bound state of the same single well. The elements with \(R\ne0\) then vanish, and for \(n\ne m\) \(A_{nm}\) is independent of \(k\) and equals the dipole length \(\langle W_n|x|W_m\rangle\) of that well.

Under free evolution \(f_n(t)=f_n(0)e^{-iE_nt/\hbar}\), and

\[
i\partial_kf_n(t)=e^{-iE_nt/\hbar}\left[i\partial_kf_n(0)+\frac t\hbar E_n'f_n(0)\right].
\]

The derivative part therefore drifts by \(\frac t\hbar\sum_n\int|f_n|^2E_n'\,dk\), which is the mean group velocity times \(t\). The diagonal Berry part is constant. For two bands the interband part is

\[
2\,{\rm Re}\int f_1^*(0)A_{12}f_2(0)\,e^{-i(E_2-E_1)t/\hbar}\,dk ,
\]

a superposition of oscillations at the interband frequencies \((E_2-E_1)/\hbar\), which vary with \(k\) and so gradually get out of step.

For the spread, \(\langle x^2\rangle=\|x\Psi\|^2=\sum_n\int|(xf)_n|^2dk\), where \(n\) runs over all bands. With \(f_n=0\) for \(n\ge3\), these bands still contribute \(\sum_{n\ge3}\int|A_{n1}f_1+A_{n2}f_2|^2dk\). A two-band matrix for \(x\) thus gives the correct \(\langle x\rangle\) of a two-band packet, but its square misses part of \(\langle x^2\rangle\).

## (g) An integral over one cell

**Can \(A_{12}\) be replaced by \(X_s=\frac1a\int_s^{s+a}u_1^*\,x\,u_2\,dx\) at the same \(k\)?**

**Solution.** Move the start of the cell from \(s\) to \(s'\), with \(s<s'<s+a\). The strip \([s,s']\) leaves the cell and reappears shifted by \(a\), where \(u_1^*u_2\) is the same but \(x\) is larger by \(a\). Hence

\[
X_{s'}-X_s=\frac1a\int_s^{s'}u_1^*\,a\,u_2\,dx=\int_s^{s'}u_1^*u_2\,dx .
\]

Orthogonality makes this vanish for a full cell, but not in general for part of one. \(X_s\) depends on an arbitrary cut, while \(A_{12}\) contains no cut: its integrand \(u_1^*\partial_ku_2\) is periodic in \(x\).

## (h) A packet in a semiconductor superlattice

**Evaluate the parts of \(\langle x\rangle\) for a conduction electron in a graded GaAs/AlGaAs superlattice with \(a=10\) nm, \(m=0.067\,m_0\) and \(V=-V_1\cos bx+V_2\sin2bx\), where \(V_1=0.100\) eV and \(V_2=0.030\) eV. The packet is**

\[
f_n=\sqrt{w_n}\,g(k)\,e^{-ikR_0},\qquad g\propto e^{2[\cos((k-k_0)a)-1]},
\]

**with \(w_1=0.8\), \(w_2=0.2\), \(R_0=30\) nm, \(k_0=\pi/2a=0.157\) nm\(^{-1}\) and \(\int g^2dk=1\).**

**Solution.** A relative phase between bands has meaning once the gauge is fixed. Choosing \(\varphi_n'=A_{nn}-\overline{A_{nn}}\), with the bar a zone average, makes \(A_{nn}\) constant; \(\varphi_n\) is periodic because its slope averages to zero. The remaining constant phase is set by \(\psi_{n,k=0}(a/4)>0\), and the Wannier centres are taken in the cell around \(x=0\). They lie at \(-0.113\) nm and \(1.607\) nm, both from the real-space integral of \(x|W_n|^2\) and from the zone average of \(A_{nn}\).

The three parts of the mean position are as follows.

- **Derivative:** \(g\) is real, so \(i\partial_k\) acting on \(e^{-ikR_0}\) gives \(R_0=30.000\) nm; the term with \(g\,g'\) integrates to zero.
- **Diagonal Berry:** \(0.8(-0.113)+0.2(1.607)=0.231\) nm.
- **Interband:** 1.332 nm. The value \(|A_{12}|=1.591\) nm at \(k_0\) would allow at most \(2\sqrt{0.8\times0.2}\times1.591=1.273\) nm, so \(|A_{12}|\) must be larger elsewhere in the packet.

The sum is 31.563 nm. Building \(\Psi(x)\) explicitly and integrating \(x|\Psi|^2\) gives the same value. As a stricter test, \(x\Psi\) was projected on the first three bands at every \(k\) of the grid; the largest deviation from \((xf)_n\) was \(8\times10^{-10}\) of the largest amplitude.

A second gauge, \(\varphi_1=0.7\sin ka\) and \(\varphi_2=-0.4\sin ka\), leaves even the separate parts unchanged to the printed digits. This is due to the packet's symmetry. The derivative part shifts by \(\sum_n\int|f_n|^2\varphi_n'\,dk\), which is proportional to \(\int g^2\cos(ka)\,dk\); \(g^2\) is even about \(ka=\pi/2\) and the cosine is odd. With \(\varphi_1=\varphi_2=ka\) instead, (e) gives a derivative part of \(30+10=40\) nm and a diagonal Berry part of \(0.231-10=-9.769\) nm, with the same sum.

At \(k_0\) the bands are 151 meV apart, so half a beat lasts \(\pi\hbar/(151\ {\rm meV})=13.7\) fs. After this time the derivative part is 29.769 nm, a drift of \(-0.231\) nm: the weighted mean group velocity is negative although \(k_0>0\). Its closeness in size to the Berry part is accidental, since the drift depends on the time chosen. The interband part is \(-1.132\) nm, not \(-1.332\) nm, because \(E_2-E_1\) varies across the packet and the phase factor equals \(-1\) only where the separation is 151 meV. The mean is now 28.868 nm, again equal to the real-space value.

The full \(\langle x^2\rangle\) is 1086.48 nm\(^2\), and the rms width is 9.50 nm. Higher bands supply 0.55 nm\(^2\), which is 0.6% of the variance \(9.50^2=90.3\) nm\(^2\).

For the cell integral at \(k_0\), \(|X_s|\) is 1.445 nm for \(s=-a/2\) and 1.825 nm for \(s=0\). Their difference has magnitude 3.271 nm, almost exactly the sum of the two, so the integrals have nearly opposite phases. Neither magnitude equals \(|A_{12}|=1.591\) nm.

**Comparison with real superlattices.** The period, the mass and the potential height of 0.227 eV are rough typical values for this material system. The second miniband runs from 0.213 to 0.327 eV above the bottom of the well, so it lies mostly above the barrier top, and its upper end reaches the energy of the GaAs L valley (about 0.3 eV), where a single parabolic valley is no longer a safe description. Real layers have a heavier mass where the aluminium content is higher. With a rough slope of \(0.10\,m_0\)/eV, \(|A_{12}|\) at \(k_0\) rises by 4.3% and the band separation falls by 4.7%. Nonparabolicity, included only as a correction to the kinetic energy with a rough coefficient of 0.6 eV\(^{-1}\) and a uniform band-edge mass, changes them by \(-1.5\%\) and \(-4.6\%\). The size of this shift depends on how nonparabolicity is modelled: an energy-dependent mass \(m[1+\alpha(E-V)]\) with the same coefficient \(\alpha\) lowers the separation by about 7%. Both effects lower the band separation, together by 8 to 11% depending on this choice, and the half beat is longer in proportion. The envelope model also omits the valence band. In a two-band estimate its coupling \(P\) obeys \(P^2k^2/E_g=\hbar^2k^2/2m\), which gives a length \(P/E_g=\sqrt{\hbar^2/2mE_g}\approx0.63\) nm for a bulk gap of about 1.42 eV. Its square, 0.4 nm\(^2\), is comparable to the 0.55 nm\(^2\) from higher minibands. A rough collision time of 0.2 ps is much longer than the half beat of 13.7 fs. If collisions make the interband part decay as \(e^{-t/\tau}\) with this \(\tau\), it loses about 7% in one half beat. At 300 K the Boltzmann factor for 151 meV is 0.003, so a 20% share in the second miniband is not a thermal population and would have to be prepared, for example by an infrared pulse polarized along the growth axis. Such a pulse would give the second-band amplitude only approximately the shape assumed here, because \(A_{12}\) varies with \(k\), and because \(E_2-E_1\) has an rms spread of about 28 meV across the packet, so a pulse longer than a few tens of femtoseconds excites only the part near resonance. The full list of values is in the numerical output.

## Numbers as computed

```
period a: 10.0 nm
effective mass: 0.067 m0
potential amplitude V1 in -V1 cos(bx): 0.100 eV
potential amplitude V2 in +V2 sin(2bx): 0.030 eV
total height of potential: 0.227 eV
width of miniband 1: 21.63 meV
width of miniband 2: 114.40 meV
smallest gap 1-2: 98.96 meV
smallest gap 2-3: 34.45 meV
packet centre k0: 0.1571 1/nm
packet sharpness (exponent factor): 2.0 (pure number)
packet shift R0: 30.0 nm
band weights: 0.8 0.2 (pure numbers)
energy difference 1-2 at k0: 151.07 meV
|A_12| at k0: 1.5908 nm
Wannier centre 1, real space: -0.1126 nm
Wannier centre 1, zone mean of A_nn: -0.1126 nm
Wannier centre 2, real space: 1.6067 nm
Wannier centre 2, zone mean of A_nn: 1.6067 nm
mean x, real space: 31.5628 nm
mean x, Blount form: 31.5628 nm
gauge 1: derivative 30.0000, diagonal Berry 0.2312, interband 1.3315 nm
gauge 2: derivative 30.0000, diagonal Berry 0.2312, interband 1.3315 nm
after half beat: derivative 29.7689, diagonal Berry 0.2312, interband -1.1322 nm
sum of parts in gauge 2: 31.5628 nm
half beat time: 13.69 fs
mean x after half beat, real space: 28.8679 nm
mean x after half beat, Blount form: 28.8679 nm
group-velocity drift in half beat: -0.2311 nm
mean x^2, real space: 1086.484 nm^2
mean x^2 kept by two bands: 1085.930 nm^2
mean x^2 from higher bands: 0.554 nm^2
rms width of packet: 9.501 nm
|cell integral of x|, cell from -a/2: 1.4454 nm
|cell integral of x|, cell from 0: 1.8254 nm
|difference of the two cell integrals|: 3.2708 nm
largest error, projected x Psi: 8.3e-10 (relative)
largest error, velocity formula: 3.7e-07 nm
rough mass slope: 0.10 m0/eV
rough nonparabolicity: 0.60 1/eV
rough bulk gap: 1.42 eV
varying mass: |A_12| 1.659 nm (+4.3 %), 1-2 energy 144.0 meV (-4.7 %)
nonparabolicity: |A_12| 1.566 nm (-1.5 %), 1-2 energy 144.1 meV (-4.6 %)
valence coupling length, two-band estimate: 0.63 nm
rough collision time: 0.20 ps
collision broadening hbar/tau: 3.29 meV
thermal energy at 300 K: 25.85 meV
Boltzmann factor of 1-2 energy: 0.0029 (ratio)
```
